# Chemical diffusion of charged metal vacancies compensated by holes: verification in Python

```python
"""Chemical diffusion of charged metal vacancies compensated by holes.

Result under test: D_chem = (1+z) Dv Dh/(Dh + z Dv), which tends to (1+z) Dv
for fast holes, at zero current and for lengths far above the Debye length.
z: vacancy charge magnitude; c, p: vacancy and hole densities;
Dv, Dh: their diffusivities; g = e E/(k T): reduced electric field.
Simulations use the slab thickness as length unit and Dv = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def chemical_ratio(z, hole_ratio):
    """Derived D_chem/Dv for hole_ratio = Dh/Dv."""
    return (1 + z) * hole_ratio / (hole_ratio + z)


def simulate(z, hole_ratio, cells=60, debye=0.003):
    """Full drift-diffusion with Poisson's equation; neutrality not imposed.

    Blocking walls make conduction plus displacement current vanish.
    Returns measured D_chem/Dv, profile error and drift/diffusion flux ratio.
    """
    h = 1 / cells
    x = (np.arange(cells) + 0.5) * h
    coupling = 1 / (z * debye**2)          # dg/dx = coupling * (p - z c)
    start = 1 + 0.6*np.cos(np.pi*x) + 0.2*np.cos(2*np.pi*x)

    def rate(_, y):
        c, g = y[:cells], y[cells:]
        p = z*c + np.diff(np.pad(g, 1)) / (coupling*h)
        c_face, p_face = (c[1:] + c[:-1])/2, (p[1:] + p[:-1])/2
        flux_v = -np.diff(c)/h - z*c_face*g
        flux_h = hole_ratio * (-np.diff(p)/h + p_face*g)
        dc = -np.diff(np.pad(flux_v, 1)) / h
        dg = -coupling * (flux_h - z*flux_v)
        return np.concatenate([dc, dg])

    times = [0.02, 0.05]
    sol = solve_ivp(rate, (0, times[1]),
                    np.concatenate([start, np.zeros(cells - 1)]),
                    method="BDF", t_eval=times, rtol=1e-7, atol=1e-9)
    assert sol.success
    moment = np.cos(np.pi*x) @ sol.y[:cells]
    measured = -np.log(moment[1]/moment[0]) / (np.pi**2*(times[1]-times[0]))
    c, g = sol.y[:cells, 1], sol.y[cells:, 1]
    decay = chemical_ratio(z, hole_ratio) * np.pi**2 * times[1]
    expected = (1 + 0.6*np.exp(-decay)*np.cos(np.pi*x)
                + 0.2*np.exp(-4*decay)*np.cos(2*np.pi*x))
    mid = cells//2 - 1
    drift = z * (c[mid] + c[mid+1])/2 * g[mid]
    diffusion = (c[mid+1] - c[mid]) / h
    return measured, np.max(np.abs(c - expected)), drift/diffusion


print("Full drift-diffusion-Poisson simulation (dimensionless):")
for z_test, ratio in [(1, 1e4), (2, 1e4), (3, 1e4), (2, 2.0), (2, 0.2)]:
    measured, error, drift_share = simulate(z_test, ratio)
    derived = chemical_ratio(z_test, ratio)
    # tolerances cover the finite grid and the finite Debye length
    assert abs(measured/derived - 1) < 2e-3
    assert error < 2e-3
    assert abs(drift_share - z_test*(ratio-1)/(ratio+z_test)) < 5e-3*z_test
    if ratio > 1e3:
        assert abs(measured/(1 + z_test) - 1) < 3e-3
    print(f" z={z_test} Dh/Dv={ratio:g}: D_chem/Dv={measured:.4f}"
          f" (formula {derived:.4f}), drift/diffusion={drift_share:.4f}")


def slow_mode(z, c0, p0, q_debye, hole_ratio=1e6):
    """D_eff/Dv from the slow eigenvalue of the linearized equations, q=1."""
    coupling = 1 / (p0*q_debye**2)
    matrix = np.array([
        [-(1 + z*z*c0*coupling), z*c0*coupling],
        [hole_ratio*p0*coupling*z, -hole_ratio*(1 + p0*coupling)]])
    return -np.max(np.linalg.eigvals(matrix).real)


for z_test in (1, 2):
    for q_debye in (0.01, 1.0, 10.0):
        value = slow_mode(z_test, 1.0, z_test, q_debye)
        assert abs(value - (1 + z_test/(1 + q_debye**2))) < 1e-4
print("Linearized equations, z=1, D_eff/Dv at q*Debye length = 0.01, 1, 10: "
      + ", ".join(f"{slow_mode(1, 1.0, 1.0, v):.4f}" for v in (0.01, 1, 10)))


def equilibrium_factor(fractions):
    """D_chem/Dv from solved mass action; fractions maps charge to share.

    a is the activity of the neutral vacancy, c_s = A_s a / p**s.
    Returns dln a/dln c and 1 + dp/dc, both by finite differences.
    """
    p_ref = sum(s*f for s, f in fractions.items())

    def densities(log_a):
        def shares(log_p):
            return {s: f*np.exp(log_a - s*(log_p - np.log(p_ref)))
                    for s, f in fractions.items()}
        log_p = brentq(lambda v: np.exp(v) - sum(
            s*n for s, n in shares(v).items()), -5, 5, xtol=1e-14)
        return sum(shares(log_p).values()), np.exp(log_p)

    step = 1e-3
    (c_low, p_low), (c_high, p_high) = densities(-step), densities(step)
    return (2*step/np.log(c_high/c_low),
            1 + (p_high - p_low)/(c_high - c_low))


mixed = {}
for name, fractions in {
        "z=1 only": {1: 1.0}, "z=2 only": {2: 1.0},
        "10% neutral, 90% z=1": {0: 0.1, 1: 0.9},
        "90% z=1, 10% z=2": {1: 0.9, 2: 0.1},
        "50% z=1, 50% z=2": {1: 0.5, 2: 0.5}}.items():
    activity_slope, density_slope = equilibrium_factor(fractions)
    p_mix = sum(s*f for s, f in fractions.items())
    second = sum(s*s*f for s, f in fractions.items())
    closed = (p_mix + second)/(p_mix + second - p_mix**2)
    assert abs(activity_slope - density_slope) < 1e-4
    assert abs(activity_slope - closed) < 1e-4
    if len(fractions) == 1:
        assert abs(activity_slope - (1 + next(iter(fractions)))) < 1e-4
    mixed[name] = activity_slope

# Worked example: NiO slab, rough assumed parameters.
z = 1
temperature = 1273.0              # K
thickness_um = 100.0
d_vac = 1e-7                      # cm2/s
mobility = 0.5                    # cm2/(V s)
permittivity = 12.0
lattice_nm = 0.418
site_fraction = 1e-4              # at the final pressure
pressure_start, pressure_end = 380.0, 760.0   # Torr
donor_fraction = 1e-5             # fixed donors per metal site
gap_ev = 3.5

kt_ev = const.k*temperature/const.e
d_hole = mobility*kt_ev
sites = 4/(lattice_nm*1e-7)**3    # cm^-3, four metal sites per cubic cell
vacancies = site_fraction*sites
holes = z*vacancies
d_chem = d_vac*chemical_ratio(z, d_hole/d_vac)
length_cm = thickness_um*1e-4
tau = length_cm**2/(np.pi**2*d_chem)
tau_no_field = length_cm**2/(np.pi**2*d_vac)
exponent = 1/(2*mixed["z=1 only"])
start_fraction = site_fraction*(pressure_start/pressure_end)**exponent
potential_mv = -1e3*kt_ev*np.log(site_fraction/start_fraction)

# Space charge and Coulomb interaction.
eps = permittivity*const.epsilon_0
debye_nm = 1e9*np.sqrt(eps*const.k*temperature/(const.e**2*holes*1e6))
space_charge = (np.pi*debye_nm/(thickness_um*1e3))**2
bjerrum_nm = 1e9*const.e**2/(4*np.pi*eps*const.k*temperature)
c_nm = vacancies*1e-21


def kappa(c, charge):
    return np.sqrt(4*np.pi*bjerrum_nm*charge*(1 + charge)*c)


def free_energy(c, charge):
    """Ideal plus Debye-Hueckel free energy density over kT, in nm^-3."""
    p = charge*c
    return (c*(np.log(c) - 1) + p*(np.log(p) - 1)
            - kappa(c, charge)**3/(12*np.pi))


for charge in (1, 2):
    dc = 1e-3*c_nm
    curvature = (free_energy(c_nm + dc, charge) - 2*free_energy(c_nm, charge)
                 + free_energy(c_nm - dc, charge))/dc**2
    formula = 1 + charge - kappa(c_nm, charge)**3/(16*np.pi*c_nm)
    assert abs(c_nm*curvature - formula) < 1e-4
interaction = 1 + z - kappa(c_nm, z)**3/(16*np.pi*c_nm)

# Fixed donors: neutrality reads p = z c - N.
holes_doped = z - donor_fraction/site_fraction
donor_factor = 1 + z*z/holes_doped
assert abs(slow_mode(z, 1.0, holes_doped, 0.01) - donor_factor) < 1e-3

# Hole degeneracy in a parabolic band with the free-electron mass.
band_density = 1e-6*2*(2*np.pi*const.m_e*const.k*temperature
                       / const.h**2)**1.5


def filling(eta):
    integral = quad(lambda s: 2*s*s/(np.exp(s*s - eta) + 1), 0, 8,
                    epsabs=1e-13, epsrel=1e-11)[0]
    return 2/np.sqrt(np.pi)*integral


hole_filling = holes/band_density
eta0 = brentq(lambda v: filling(v) - hole_filling, -15, 2)
degeneracy = 0.02/np.log(filling(eta0 + 0.01)/filling(eta0 - 0.01))
assert abs(degeneracy - (1 + hole_filling/np.sqrt(8))) < 1e-4
electron_ratio = np.exp(-gap_ev/kt_ev)/hole_filling**2

print("Example: NiO slab, rough parameters")
print(f" temperature = {temperature:.0f} K, kT = {kt_ev:.4f} eV")
print(f" thickness = {thickness_um:.0f} um, vacancy charge z = {z}")
print(f" oxygen pressure: {pressure_start:.0f} -> {pressure_end:.0f} Torr")
print(f" vacancy site fraction: {start_fraction:.3e} -> {site_fraction:.3e}")
print(f" pressure exponent of vacancy fraction = {exponent:.4f}")
print(f" lattice parameter = {lattice_nm:.3f} nm")
print(f" metal site density = {sites:.3e} cm^-3")
print(f" final vacancy density = hole density = {vacancies:.3e} cm^-3")
print(f" vacancy diffusivity = {d_vac:.2e} cm2/s")
print(f" hole mobility = {mobility:.2f} cm2/Vs")
print(f" hole diffusivity = {d_hole:.3e} cm2/s")
print(f" chemical diffusivity = {d_chem:.3e} cm2/s = {d_chem*1e8:.2f} um2/s")
print(f" slowest relaxation time = {tau:.1f} s = {tau/60:.2f} min")
print(f" time if the field were forgotten = {tau_no_field:.1f} s")
print(f" early potential once quasi-neutral, surface minus centre = {potential_mv:.1f} mV")
print("Neglected effects (D_chem/Dv, ideal value 1+z):")
print(f" finite hole speed: relative loss z*Dv/Dh = {z*d_vac/d_hole:.2e}")
print(f" relative permittivity = {permittivity:.0f}")
print(f" hole Debye length = {debye_nm:.2f} nm")
print(f" space charge: (pi*Debye length/thickness)^2 = {space_charge:.2e}")
print(f" Bjerrum length = {bjerrum_nm:.2f} nm")
print(f" screening length, both carriers = {1/kappa(c_nm, z):.2f} nm")
print(f" Coulomb interaction, point-charge limiting law: D_chem/Dv = {interaction:.3f}"
      f" ({100*(interaction/(1+z)-1):+.1f} %)")
for name, value in mixed.items():
    print(f" charge states {name}: D_chem/Dv = {value:.3f}")
print(f" fixed donors, {donor_fraction*1e6:.0f} ppm of metal sites:"
      f" D_chem/Dv = {donor_factor:.3f}")
print(f" band density of states, free mass = {band_density:.3e} cm^-3")
print(f" hole degeneracy: D_chem/Dv = {1 + z*degeneracy:.4f}")
print(f" thermal electrons/holes, gap {gap_ev:.1f} eV: {electron_ratio:.1e}")
print("done: every assertion held")
```

It prints:

```
Full drift-diffusion-Poisson simulation (dimensionless):
 z=1 Dh/Dv=10000: D_chem/Dv=1.9993 (formula 1.9998), drift/diffusion=0.9997
 z=2 Dh/Dv=10000: D_chem/Dv=2.9985 (formula 2.9994), drift/diffusion=1.9992
 z=3 Dh/Dv=10000: D_chem/Dv=3.9976 (formula 3.9988), drift/diffusion=2.9985
 z=2 Dh/Dv=2: D_chem/Dv=1.4997 (formula 1.5000), drift/diffusion=0.5000
 z=2 Dh/Dv=0.2: D_chem/Dv=0.2727 (formula 0.2727), drift/diffusion=-0.7273
Linearized equations, z=1, D_eff/Dv at q*Debye length = 0.01, 1, 10: 1.9999, 1.5000, 1.0099
Example: NiO slab, rough parameters
 temperature = 1273 K, kT = 0.1097 eV
 thickness = 100 um, vacancy charge z = 1
 oxygen pressure: 380 -> 760 Torr
 vacancy site fraction: 8.409e-05 -> 1.000e-04
 pressure exponent of vacancy fraction = 0.2500
 lattice parameter = 0.418 nm
 metal site density = 5.477e+22 cm^-3
 final vacancy density = hole density = 5.477e+18 cm^-3
 vacancy diffusivity = 1.00e-07 cm2/s
 hole mobility = 0.50 cm2/Vs
 hole diffusivity = 5.485e-02 cm2/s
 chemical diffusivity = 2.000e-07 cm2/s = 20.00 um2/s
 slowest relaxation time = 50.7 s = 0.84 min
 time if the field were forgotten = 101.3 s
 early potential once quasi-neutral, surface minus centre = -19.0 mV
Neglected effects (D_chem/Dv, ideal value 1+z):
 finite hole speed: relative loss z*Dv/Dh = 1.82e-06
 relative permittivity = 12
 hole Debye length = 3.64 nm
 space charge: (pi*Debye length/thickness)^2 = 1.31e-08
 Bjerrum length = 1.09 nm
 screening length, both carriers = 2.58 nm
 Coulomb interaction, point-charge limiting law: D_chem/Dv = 1.788 (-10.6 %)
 charge states z=1 only: D_chem/Dv = 2.000
 charge states z=2 only: D_chem/Dv = 3.000
 charge states 10% neutral, 90% z=1: D_chem/Dv = 1.818
 charge states 90% z=1, 10% z=2: D_chem/Dv = 2.017
 charge states 50% z=1, 50% z=2: D_chem/Dv = 2.286
 fixed donors, 10 ppm of metal sites: D_chem/Dv = 2.111
 band density of states, free mass = 2.193e+20 cm^-3
 hole degeneracy: D_chem/Dv = 2.0088
 thermal electrons/holes, gap 3.5 eV: 2.2e-11
done: every assertion held
```
